**Silicon escape-peak fraction: closed form, simulation and neglected effects**

For normal incidence on a thick silicon detector, the escape fraction per absorbed photon is $f=(\omega p/2)[1-(\mu_f/\mu)\ln(1+\mu/\mu_f)]$. Here $\omega$ is the K fluorescence yield, $p$ the K-shell share of absorptions, and $\mu$ and $\mu_f$ the attenuation coefficients for incident and fluorescence photons. The program asserts that emission from a $j=1/2$ hole is isotropic, and that the closed form agrees with direct integration over depth and angle to within a relative $10^{-5}$ at four values of $\mu/\mu_f$. It also asserts both limits of the escape probability and its growth with $\mu/\mu_f$ at sampled values. A photon-by-photon simulation must reproduce the peak ratio $f/(1-f)$ within 4.5 standard deviations for normal incidence, oblique incidence and an inactive front layer. For rough typical parameters at 5.9 keV, the output gives $f=0.38\ \%$ and an escape peak at 4.16 keV. A 450 µm slab agrees with the thick-detector formula at 5.9 keV, but its escape fraction is about 6 % higher in relative terms at 10 keV. The remaining lines size electron loss, secondary K ionization, Kβ emission, beam tilt, scattering, side escape and the sensitivity to input data.

## Verification by program

```python
"""
Silicon escape-peak fraction, normal incidence, thick detector:
    f = yield * K_share * G,   G = (1 - ln(1 + x)/x)/2,   x = mu/mu_f
mu      : attenuation coefficient of silicon for the incident photons
mu_f    : attenuation coefficient of silicon for its own K fluorescence
K_share : share of absorptions in the K shell; yield: K fluorescence yield
G       : mean probability that a fluorescence photon leaves the front face
f       : escapes per absorbed photon; escape/parent peak ratio = f/(1-f)
Lengths are in micrometres and energies in keV unless a name says otherwise.
"""
import math
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad, dblquad
from scipy.special import expn
from sympy.physics.wigner import clebsch_gordan


def mean_escape(mu, mu_f):
    x = mu / mu_f
    return 0.5 * (1 - math.log1p(x) / x)


def integrate(function, low, high):
    return quad(function, low, high, epsabs=1e-14, epsrel=1e-9, limit=300)[0]


def front_escape(mu, mu_f, low, high):
    """Escapes through z=0 from depths low..high, per incident photon."""
    return integrate(lambda z: 0.5 * mu * math.exp(-mu * z)
                     * expn(2, mu_f * z), low, high)


def rear_escape(mu, mu_f, thickness):
    """Escapes through the rear face; y is the distance from that face."""
    return integrate(lambda y: 0.5 * mu * math.exp(-mu * (thickness - y))
                     * expn(2, mu_f * y), 0, thickness)


# Isotropy: sum the dipole patterns for a j=1/2 hole moving to a p hole.
cosine = sp.symbols("cosine")
half = sp.Rational(1, 2)
for final_j in (half, 3 * half):
    for m in (-half, half):
        pattern = 0
        for q in (-1, 0, 1):
            if abs(m + q) <= final_j:
                weight = clebsch_gordan(half, 1, final_j, m, q, m + q)**2
                shape = 1 - cosine**2 if q == 0 else (1 + cosine**2) / 2
                pattern += weight * shape
        assert sp.simplify(sp.diff(pattern, cosine)) == 0

# Escape probability from a fixed depth, by integration over polar angle.
for depth in (0.05, 0.7, 3.0):
    by_angle = integrate(lambda t: 0.5 * math.sin(t)
                         * math.exp(-depth / math.cos(t)), 0, math.pi / 2)
    assert abs(by_angle - 0.5 * expn(2, depth)) < 1e-9

# Closed form against the double integral over depth and polar angle.
largest_difference = 0.0
for x in (0.05, 0.43, 2.0, 10.0):
    direct = dblquad(lambda t, z: 0.5 * x * math.exp(-x * z) * math.sin(t)
                     * math.exp(-z / math.cos(t)),
                     0, 40 / (1 + x), 0, math.pi / 2,
                     epsabs=1e-8, epsrel=1e-7)[0]
    difference = abs(direct / mean_escape(x, 1.0) - 1)
    largest_difference = max(largest_difference, difference)
assert largest_difference < 1e-5

# Limits and monotonic growth, from the depth integral itself.
small_x, large_x = 1e-3, 1e4
assert abs(front_escape(small_x, 1, 0, 40) / (small_x / 4) - 1) < 2e-3
assert abs(front_escape(large_x, 1, 0, 40 / large_x) - 0.5) < 2e-3
growth = [front_escape(x, 1, 0, 40 / (1 + x)) for x in (0.1, 0.3, 1, 3, 10)]
assert all(b > a for a, b in zip(growth, growth[1:]))

# Example inputs: rough typical values for a silicon drift detector.
energy, fluorescence_energy, K_edge = 5.9, 1.74, 1.84
mass_mu, mass_mu_f = 150.0, 350.0            # cm2/g
density, jump_ratio, K_yield = 2.33, 10.0, 0.05   # g/cm3, 1, 1
thickness = 450.0
mu = mass_mu * density * 1e-4                # 1/um
mu_f = mass_mu_f * density * 1e-4
K_share = 1 - 1 / jump_ratio
G = mean_escape(mu, mu_f)
f = K_yield * K_share * G
peak_ratio = f / (1 - f)

# Photon-by-photon simulation; raised yield gives good counting statistics.
rng = np.random.default_rng(12345)


def simulate(cos_in, inactive, share, fluor_yield, number=2_000_000):
    z = rng.exponential(1 / mu, number) * cos_in
    z = z[z > inactive]
    radiates = (rng.random(z.size) < share) & (rng.random(z.size)
                                              < fluor_yield)
    outward = rng.uniform(-1, 1, z.size)
    end = z - outward * rng.exponential(1 / mu_f, z.size)
    escaped = np.count_nonzero(radiates & (end < inactive))
    return escaped, z.size


simulated = []
for cos_in, inactive in ((1.0, 0.0), (0.5, 0.0), (1.0, 10.0)):
    escaped, absorbed = simulate(cos_in, inactive, 0.9, 0.8)
    expected = 0.9 * 0.8 * mean_escape(mu / cos_in, mu_f)
    sigma = math.sqrt(expected * (1 - expected) / absorbed)
    ratio = escaped / (absorbed - escaped)
    assert abs(ratio - expected / (1 - expected)) \
        < 4.5 * sigma / (1 - expected)**2
    simulated.append((cos_in, inactive, ratio, expected / (1 - expected)))

# Finite slab at several energies; rough power law for the attenuation.
power = 2.8
table = []
for E in (3.0, 5.9, 10.0):
    m = mu * (energy / E)**power
    thick = K_yield * K_share * mean_escape(m, mu_f)
    absorbed = -math.expm1(-m * thickness)
    slab = K_yield * K_share * (front_escape(m, mu_f, 0, thickness)
                               + rear_escape(m, mu_f, thickness)) / absorbed
    table.append((E, 1 / m, thick, slab, 1 - absorbed))
assert abs(table[1][3] / f - 1) < 1e-5
assert table[0][2] > table[1][2] > table[2][2]
shallow_depth = 10.0
shallow = front_escape(mu, mu_f, 0, shallow_depth) / G

# Upper bound for electron loss: discard all events within one range.
electron_range = 0.3
kept = front_escape(mu, mu_f, electron_range, 40 / (mu + mu_f))
loss_change = kept / math.exp(-mu * electron_range) / G - 1

# K holes made by the photoelectron: Bethe ionization / Bethe stopping.
# A rough estimate on the high side: 0.9 is large for this logarithm, and
# other K ionization cross-sections give clearly fewer holes.
atomic_number, mean_excitation, bethe_factor = 14, 0.17, 0.9
electron_energy = energy - K_edge
extra_holes = bethe_factor / (atomic_number * K_edge) * integrate(
    lambda e: math.log(e / K_edge) / math.log(1.166 * e / mean_excitation),
    K_edge, electron_energy)
extra_change = extra_holes / K_share

# K-beta photons are attenuated slightly less than the main line.
beta_share, beta_energy = 0.03, 1.836
mu_beta = mu_f * (fluorescence_energy / beta_energy)**power
beta_change = beta_share * (mean_escape(mu, mu_beta) / G - 1)

tilt = 20.0
tilt_change = mean_escape(mu / math.cos(math.radians(tilt)), mu_f) / G - 1

# Bound: fully coherent Thomson scattering plus free-electron scattering.
thomson = constants.physical_constants["Thomson cross section"][0] * 1e4
molar_mass = 28.085
scatter_bound = (thomson * (atomic_number**2 + atomic_number)
                 * constants.N_A / molar_mass)
mu_f_change = mean_escape(mu, 1.05 * mu_f) / G - 1
edge_distance = 100.0

print(f"photon energy: {energy:.2f} keV")
print(f"Si K fluorescence energy: {fluorescence_energy:.2f} keV")
print(f"Si K edge: {K_edge:.2f} keV")
print(f"escape peak energy: {energy - fluorescence_energy:.2f} keV")
print(f"mass attenuation, incident: {mass_mu:.0f} cm2/g")
print(f"mass attenuation, fluorescence: {mass_mu_f:.0f} cm2/g")
print(f"density: {density:.2f} g/cm3")
print(f"K jump ratio: {jump_ratio:.0f}; K share: {K_share:.3f}")
print(f"K fluorescence yield: {K_yield:.3f}")
print(f"mu: {mu:.5f} 1/um; mu_f: {mu_f:.5f} 1/um")
print(f"absorption length, incident: {1/mu:.2f} um")
print(f"absorption length, fluorescence: {1/mu_f:.2f} um")
print(f"x = mu/mu_f: {mu/mu_f:.5f}")
print(f"ln(1+x): {math.log1p(mu/mu_f):.5f}")
print(f"mean escape probability G: {G:.5f}")
print(f"escape fraction f: {100*f:.4f} %")
print(f"escape/parent peak ratio: {100*peak_ratio:.4f} %")
print(f"upper limit yield*K_share/2: {50*K_yield*K_share:.3f} %")
print(f"escapes from first {shallow_depth:.0f} um: {100*shallow:.1f} %")
print(f"largest relative quadrature difference: {largest_difference:.1e}")
print("simulation uses K share 0.9 and raised yield 0.8")
for cos_in, inactive, ratio, expected in simulated:
    print(f"cos(incidence) {cos_in:.1f}, inactive {inactive:.0f} um: "
          f"ratio simulated {ratio:.5f}, formula {expected:.5f}")
print(f"detector thickness: {thickness:.0f} um; mu power: -{power:.1f}")
for E, length, thick, slab, passed in table:
    print(f"{E:.1f} keV: length {length:.2f} um, thick f {100*thick:.4f} %, "
          f"slab f {100*slab:.4f} %, transmitted {100*passed:.2g} %")
print("relative changes of f from neglected effects:")
print(f"electron loss bound, range {electron_range:.1f} um: "
      f"{100*loss_change:.2f} %")
print(f"photoelectron energy: {electron_energy:.2f} keV")
print(f"extra K holes per photoelectron: {extra_holes:.4f}")
print(f"extra K holes, change of f: {100*extra_change:+.2f} %")
print(f"K-beta share {beta_share:.2f}: {100*beta_change:+.2f} %")
print(f"incidence tilted {tilt:.0f} degrees: {100*tilt_change:+.2f} %")
print(f"mu_f raised 5 %: {100*mu_f_change:+.2f} %")
print("yield raised 10 %: "
      f"{100*(1.1*K_yield*K_share*G/f - 1):+.1f} %")
print(f"scattering bound: {scatter_bound:.2f} cm2/g, "
      f"{100*scatter_bound/mass_mu:.2f} % of incident attenuation")
print(f"fluorescence surviving {edge_distance:.0f} um sideways: "
      f"{100*math.exp(-mu_f*edge_distance):.3f} %")
print("PASS")
```

Output:

```
photon energy: 5.90 keV
Si K fluorescence energy: 1.74 keV
Si K edge: 1.84 keV
escape peak energy: 4.16 keV
mass attenuation, incident: 150 cm2/g
mass attenuation, fluorescence: 350 cm2/g
density: 2.33 g/cm3
K jump ratio: 10; K share: 0.900
K fluorescence yield: 0.050
mu: 0.03495 1/um; mu_f: 0.08155 1/um
absorption length, incident: 28.61 um
absorption length, fluorescence: 12.26 um
x = mu/mu_f: 0.42857
ln(1+x): 0.35667
mean escape probability G: 0.08388
escape fraction f: 0.3775 %
escape/parent peak ratio: 0.3789 %
upper limit yield*K_share/2: 2.250 %
escapes from first 10 um: 80.8 %
largest relative quadrature difference: 3.5e-10
simulation uses K share 0.9 and raised yield 0.8
cos(incidence) 1.0, inactive 0 um: ratio simulated 0.06408, formula 0.06427
cos(incidence) 0.5, inactive 0 um: ratio simulated 0.11079, formula 0.11112
cos(incidence) 1.0, inactive 10 um: ratio simulated 0.06389, formula 0.06427
detector thickness: 450 um; mu power: -2.8
3.0 keV: length 4.31 um, thick f 1.1853 %, slab f 1.1853 %, transmitted 0 %
5.9 keV: length 28.61 um, thick f 0.3775 %, slab f 0.3775 %, transmitted 1.5e-05 %
10.0 keV: length 125.36 um, thick f 0.1034 %, slab f 0.1096 %, transmitted 2.8 %
relative changes of f from neglected effects:
electron loss bound, range 0.3 um: -4.87 %
photoelectron energy: 4.06 keV
extra K holes per photoelectron: 0.0112
extra K holes, change of f: +1.25 %
K-beta share 0.03: +0.37 %
incidence tilted 20 degrees: +4.99 %
mu_f raised 5 %: -3.79 %
yield raised 10 %: +10.0 %
scattering bound: 3.00 cm2/g, 2.00 % of incident attenuation
fluorescence surviving 100 um sideways: 0.029 %
PASS
```
